# Does the Scherrer formula give the diameter of a spherical grain?: a program that tests the result

```python
"""
Result under test: for identical strain-free spheres of diameter D, the
Scherrer length L = wavelength / (beta cos(theta)), with beta the integral
breadth (area/height, radians in 2 theta), equals 3 D / 4.
Symbols: s = 2 sin(theta)/wavelength; g = s at the Bragg peak;
delta = s - g; w = 2 pi delta D; T = column length along g;
t = shift along g; sigma = lognormal width of the diameters.
Lengths are in nm and reciprocal lengths in 1/nm.
"""
import numpy as np
from scipy.integrate import trapezoid
from scipy.optimize import brentq


def sphere_profile(w):
    """Line profile of a sphere divided by its peak height."""
    w = np.asarray(w, dtype=float)
    small = np.abs(w) < 1e-2
    x = np.where(small, 1.0, w)
    full = 4 / x**2 * (1 - 2*np.sin(x)/x + 2*(1 - np.cos(x))/x**2)
    return np.where(small, 1 - w**2/18, full)


def overlap(u):
    """Common volume fraction of a sphere and its copy, u = t/D."""
    u = np.minimum(u, 1.0)
    return 1 - 1.5*u + 0.5*u**3


# Rough typical values for a nanocrystalline CdTe film
D = 20.0
lattice = 0.648
wavelength = 0.154
g = np.sqrt(3) / lattice
theta = np.arcsin(wavelength * g / 2)
L = 0.75 * D
beta = wavelength / (L * np.cos(theta))
to_s = np.cos(theta) / wavelength

# Direct column sums over the sphere
n_grid = 1200
axis = ((np.arange(n_grid) + 0.5) / n_grid - 0.5) * D
U, Y = np.meshgrid(axis, axis, indexing="ij")
inside = U**2 + Y**2 < D**2 / 4
u_col = U[inside]
half = np.sqrt(D**2/4 - u_col**2 - Y[inside]**2)
T = 2 * half
L_columns = np.sum(T**2) / np.sum(T)
T_area_mean = np.mean(T)
assert abs(L_columns / L - 1) < 1e-3
assert abs(T_area_mean / (2*D/3) - 1) < 1e-3

# Squared amplitude of a sphere integrated over the tangent plane
def tangent_plane_length(w):
    x = np.linspace(max(w/2, 0.01), 400, 400001)
    amplitude = 3 * (np.sin(x) - x*np.cos(x)) / x**3
    volume_per_D3 = np.pi / 6
    return D * volume_per_D3 * 2/np.pi * trapezoid(x*amplitude**2, x)

L_amplitude = tangent_plane_length(0.0)
assert abs(L_amplitude / L - 1) < 1e-3
for w_test in (1.0, 3.5, 7.0):
    expected = L * sphere_profile(w_test)
    assert abs(tangent_plane_length(w_test) - expected) < 1e-3 * L

# Area of the closed profile; the cut tail is below one part in 1000
w_long = np.linspace(0, 2000, 400001)
area_times_D = trapezoid(sphere_profile(w_long), w_long) / np.pi
assert abs(area_times_D / (4/3) - 1) < 1e-3
w_half = brentq(lambda w: float(sphere_profile(w)) - 0.5, 1, 6)
K_fwhm = w_half / np.pi

# Breadth integrated directly on the 2 theta axis
shift = np.radians(np.linspace(-15, 15, 60001))
s_axis = 2 * np.sin(theta + shift/2) / wavelength
beta_direct = trapezoid(sphere_profile(2*np.pi*D*(s_axis-g)), shift)
assert abs(beta_direct / beta - 1) < 0.01

# Debye sum over every pair of points of an fcc sphere
step = lattice / 2
reach = int(D / 2 / step)
k = np.arange(-reach, reach + 1)
X, YY, Z = np.meshgrid(k, k, k, indexing="ij")
occupied = ((X**2 + YY**2 + Z**2) * step**2 <= D**2/4)
occupied &= ((X + YY + Z) % 2 == 0)
N = int(occupied.sum())
size = 128
assert 2 * len(k) - 1 <= size
F = np.fft.rfftn(occupied.astype(float), (size,)*3, axes=(0, 1, 2))
pairs = np.rint(np.fft.irfftn(np.abs(F)**2, (size,)*3, axes=(0, 1, 2)))
lag = np.rint(np.fft.fftfreq(size) * size).astype(int)
r2 = lag[:, None, None]**2 + lag[None, :, None]**2 + lag**2
counts = np.bincount(r2.ravel(), weights=pairs.ravel())
used = np.flatnonzero(counts)
assert counts.sum() == N**2
distance = step * np.sqrt(used)
window = 0.2
s = np.linspace(g - window, g + window, 2001)
debye = np.array([np.sum(counts[used]*np.sinc(2*q*distance)) for q in s])
line = debye * s**2 / g**2
cell = lattice**3 / 4
L_debye = 4*np.pi*g**2*cell*line[1000] / (8*N)
fwhm_debye = np.sum(line > line.max()/2) * (s[1] - s[0])
L_window = line.max() / trapezoid(line, s)
L_window_theory = 1 / trapezoid(sphere_profile(2*np.pi*D*(s-g)), s)
# Two percent allows for the stepped surface and neighbouring peaks
assert abs(L_debye / L - 1) < 0.02
assert abs(fwhm_debye / (K_fwhm/D) - 1) < 0.02
assert abs(L_window / L_window_theory - 1) < 0.02
assert L_window > L

# Lognormal diameters with the same number-mean diameter
sigma = 0.3
median = D * np.exp(-sigma**2/2)
z = np.linspace(-6, 10, 401)
sizes = median * np.exp(sigma*z)
weights = np.exp(-z**2/2) * sizes**3
t = np.linspace(0, sizes[-1], 4001)
mixed = np.array([np.sum(weights*overlap(x/sizes)) for x in t])
L_mixed = 2 * trapezoid(mixed, t) / mixed[0]
assert abs(L_mixed / (L*np.exp(3*sigma**2)) - 1) < 1e-3
sigma_hidden = np.sqrt(np.log(4/3) / 3)

# Instrument broadening: Gaussian with a given integral breadth
instrument_deg = 0.1
b = np.radians(instrument_deg) * to_s
x = np.linspace(-5*b, 5*b, 4001)
gauss = np.exp(-np.pi*x**2/b**2) / b
L_instrument = L * trapezoid(gauss*sphere_profile(2*np.pi*D*x), x)
t = np.linspace(0, D, 4001)
L_fourier = 2 * trapezoid(overlap(t/D)*np.exp(-np.pi*b**2*t**2), t)
assert abs(L_instrument / L_fourier - 1) < 1e-4

# Uniform strain in each grain, spread evenly from -strain to +strain
strain = 0.002
strain_width = 4 * strain * np.tan(theta)
high = 2*np.arcsin(wavelength*g/2/(1-strain))
low = 2*np.arcsin(wavelength*g/2/(1+strain))
assert abs((high-low) / strain_width - 1) < 1e-3
x = np.linspace(-0.5, 0.5, 2001) * strain_width * to_s
L_strain = L * trapezoid(sphere_profile(2*np.pi*D*x), x) / (x[-1]-x[0])

# Unresolved wavelength doublet with intensity ratio 2 to 1
doublet = 0.0025
split = 2 * np.tan(theta) * doublet * to_s
x = np.linspace(-split, 2*split, 3001)
two_lines = (2*sphere_profile(2*np.pi*D*x)
             + sphere_profile(2*np.pi*D*(x-split))) / 3
L_doublet = L * two_lines.max()

# A central twin plane whose normal makes an angle with g
def half_sphere_length(angle):
    lower = np.clip(-u_col*np.tan(angle), -half, half)
    column = half - lower
    return np.sum(column**2) / np.sum(column)

assert abs(half_sphere_length(0.0) / (L/2) - 1) < 1e-3
assert abs(half_sphere_length(np.pi/2) / L - 1) < 2e-3
g_index = np.array([1.0, 1.0, 1.0])
twin_normal = np.array([1.0, 1.0, -1.0]) / np.sqrt(3)
rotated = 2*np.dot(g_index, twin_normal)*twin_normal - g_index
assert np.max(np.abs(rotated - np.rint(rotated))) > 0.3
own_normal = g_index / np.sqrt(3)
kept = 2*np.dot(g_index, own_normal)*own_normal - g_index
assert np.allclose(kept, g_index)
twin_angle = np.arccos(np.dot(g_index, twin_normal)/np.sqrt(3))
L_twin = half_sphere_length(twin_angle)
assert L/2 < L_twin < L

D_back = 4/3 * wavelength / (beta_direct*np.cos(theta))
fwhm_deg = np.degrees(K_fwhm / D / to_s)
L_fwhm_09 = 0.9 * D / K_fwhm

print(f"Sphere diameter D: {D:.1f} nm")
print(f"CdTe lattice parameter (rough): {lattice:.3f} nm")
print(f"X-ray wavelength (rough): {wavelength:.3f} nm")
print(f"Reciprocal length g of 111: {g:.4f} 1/nm")
print(f"Peak position 2 theta: {np.degrees(2*theta):.2f} deg")
print(f"cos(theta): {np.cos(theta):.4f} (no unit)")
print(f"Scherrer length 3D/4: {L:.2f} nm")
print(f"L from column sums: {L_columns:.3f} nm")
print(f"L from squared amplitude: {L_amplitude:.3f} nm")
print(f"Area-mean column length: {T_area_mean:.3f} nm")
print(f"Integral breadth, formula: {beta:.5f} rad")
print(f"Integral breadth, formula: {np.degrees(beta):.3f} deg")
print(f"Integral breadth, direct: {np.degrees(beta_direct):.3f} deg")
print(f"Diameter from direct breadth, K=4/3: {D_back:.2f} nm")
print(f"FWHM constant referred to D: {K_fwhm:.4f} (no unit)")
print(f"FWHM in 2 theta: {fwhm_deg:.3f} deg")
print(f"Length from FWHM with K=0.9: {L_fwhm_09:.2f} nm")
print(f"Lattice points in Debye sphere: {N} points")
print(f"L from Debye peak height: {L_debye:.2f} nm")
print(f"FWHM from Debye sum: {fwhm_debye:.4f} 1/nm")
print(f"FWHM from sphere profile: {K_fwhm/D:.4f} 1/nm")
print(f"Integration half-window: {window:.2f} 1/nm")
print(f"L from windowed Debye area: {L_window:.2f} nm")
print(f"L from windowed sphere profile: {L_window_theory:.2f} nm")
print(f"Lognormal sigma in example: {sigma:.2f} (no unit)")
print(f"L for lognormal sizes, mean D kept: {L_mixed:.2f} nm")
print(f"Sigma at which L equals mean D: {sigma_hidden:.4f} (no unit)")
print(f"Instrument breadth (rough): {instrument_deg:.2f} deg")
print(f"L with instrument uncorrected: {L_instrument:.2f} nm")
print(f"Strain half-spread (rough): {100*strain:.2f} percent")
print(f"Strain width: {np.degrees(strain_width):.3f} deg")
print(f"L with strain spread ignored: {L_strain:.2f} nm")
print(f"Doublet relative splitting (rough): {100*doublet:.2f} percent")
print(f"L with doublet ignored: {L_doublet:.2f} nm")
print(f"Twin normal to g angle: {np.degrees(twin_angle):.2f} deg")
print(f"L with inclined central twin: {L_twin:.2f} nm")
print(f"Surface per volume, true 6/D: {6/D:.3f} 1/nm")
print(f"Surface per volume, mistaken 6/L: {6/L:.3f} 1/nm")
print("PASS")
```

Running it gives:

```
Sphere diameter D: 20.0 nm
CdTe lattice parameter (rough): 0.648 nm
X-ray wavelength (rough): 0.154 nm
Reciprocal length g of 111: 2.6729 1/nm
Peak position 2 theta: 23.75 deg
cos(theta): 0.9786 (no unit)
Scherrer length 3D/4: 15.00 nm
L from column sums: 15.000 nm
L from squared amplitude: 15.000 nm
Area-mean column length: 13.333 nm
Integral breadth, formula: 0.01049 rad
Integral breadth, formula: 0.601 deg
Integral breadth, direct: 0.598 deg
Diameter from direct breadth, K=4/3: 20.09 nm
FWHM constant referred to D: 1.1067 (no unit)
FWHM in 2 theta: 0.499 deg
Length from FWHM with K=0.9: 16.27 nm
Lattice points in Debye sphere: 61655 points
L from Debye peak height: 15.02 nm
FWHM from Debye sum: 0.0554 1/nm
FWHM from sphere profile: 0.0553 1/nm
Integration half-window: 0.20 1/nm
L from windowed Debye area: 15.46 nm
L from windowed sphere profile: 15.59 nm
Lognormal sigma in example: 0.30 (no unit)
L for lognormal sizes, mean D kept: 19.65 nm
Sigma at which L equals mean D: 0.3097 (no unit)
Instrument breadth (rough): 0.10 deg
L with instrument uncorrected: 14.75 nm
Strain half-spread (rough): 0.20 percent
Strain width: 0.096 deg
L with strain spread ignored: 14.88 nm
Doublet relative splitting (rough): 0.25 percent
L with doublet ignored: 14.87 nm
Twin normal to g angle: 70.53 deg
L with inclined central twin: 12.50 nm
Surface per volume, true 6/D: 0.300 1/nm
Surface per volume, mistaken 6/L: 0.400 1/nm
PASS
```
